# Why odd ligand pi orbitals miss the a1 orbital in tris-chelates: verification in Python

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
"""Result under test: in a D3 tris-chelate, ligand pi orbitals that are odd under
the C2 axis of their own ligand span A2 + E and cannot mix with the a1 part of t2g.
Z is the C3 axis. For ligand k, a is its C2 axis, b the other in-plane direction,
n the ring normal. bite = donor-metal-donor angle; pitch = angle between b and Z.
d orbitals are ordered xy, yz, z2, xz, x2-y2 in the trigonal frame (a1 = z2).
Model energies are in eV, lengths in angstrom."""
import numpy as np
from scipy import constants as sc
from scipy.spatial.transform import Rotation
from pyscf import gto, scf

Z = np.array([0.0, 0.0, 1.0])
PITCH = np.arccos(np.sqrt(2 / 3))
RIGHT = np.pi / 2


def frames(pitch):
    result = []
    for k in range(3):
        angle = 2 * np.pi * k / 3
        a = np.array([np.cos(angle), np.sin(angle), 0.0])
        b = np.cos(pitch) * Z + np.sin(pitch) * np.cross(Z, a)
        result.append((a, b, np.cross(a, b)))
    return result


def donors(bite, pitch):
    return np.array([[np.cos(bite / 2) * a + s * np.sin(bite / 2) * b
                      for s in (1, -1)] for a, b, n in frames(pitch)])


# ---- characters, from rotating the functions themselves ----
rotations = [Rotation.from_rotvec(Z * 2 * np.pi * k / 3).as_matrix()
             for k in range(3)]
rotations += [Rotation.from_rotvec(np.pi * f[0]).as_matrix()
              for f in frames(PITCH)]
table = np.array([[1, 1, 1, 1, 1, 1], [1, 1, 1, -1, -1, -1],
                  [2, -1, -1, 0, 0, 0]])
points = np.random.default_rng(4).normal(size=(80, 3))
cubic = donors(RIGHT, PITCH)[:, 0]
assert np.allclose(cubic @ cubic.T, np.eye(3))


def ligand_functions(r, phase):
    columns = []
    for k, (a, b, n) in enumerate(frames(PITCH)):
        value = 0
        for site, sign in zip(donors(RIGHT, PITCH)[k], (1, phase)):
            shift = r - 1.5 * site
            value = value + sign * (shift @ n) * np.exp(-(shift**2).sum(1))
        columns.append(value)
    return np.array(columns).T


def t2g_functions(r):
    x, y, z = (r @ cubic.T).T
    return np.array([x * y, y * z, z * x]).T


def characters(functions):
    traces = []
    for R in rotations:
        before, after = functions(points), functions(points @ R)
        D = np.linalg.lstsq(before, after, rcond=None)[0]
        assert np.allclose(before @ D, after, atol=1e-10)
        traces.append(np.trace(D))
    return np.array(traces)


chi_odd = characters(lambda r: ligand_functions(r, 1))
chi_even = characters(lambda r: ligand_functions(r, -1))
chi_t2g = characters(t2g_functions)
content = [table @ chi / 6 for chi in (chi_odd, chi_even, chi_t2g)]
assert np.allclose(content[0], [0, 1, 1])
assert np.allclose(content[1], [1, 0, 1])
assert np.allclose(content[2], [1, 0, 1])
assert np.allclose(t2g_functions(points).sum(1),
                   (3 * points[:, 2]**2 - (points**2).sum(1)) / 2)

# ---- d orbitals as quadratic forms r.Q.r, and their angular factors ----
Q = np.zeros((5, 3, 3))
for index, (i, j) in {0: (0, 1), 1: (1, 2), 3: (0, 2)}.items():
    Q[index, i, j] = Q[index, j, i] = 0.5
Q[2] = np.diag([-1, -1, 2]) / (2 * np.sqrt(3))
Q[4] = np.diag([1, -1, 0]) / 2
chi_d = np.array([2 * np.einsum('aij,aji->', Q, R @ Q @ R.T)
                  for R in rotations])
content_d = table @ chi_d / 6
assert np.allclose(content_d, [1, 0, 2])


def angular_factors(bite, pitch):
    sites = donors(bite, pitch)
    normals = np.array([f[2] for f in frames(pitch)])
    pi = 2 * np.einsum('ksi,aij,kj->aks', sites, Q, normals)
    sigma = np.sqrt(3) * np.einsum('ksi,aij,ksj->aks', sites, Q, sites)
    return pi, sigma


# ---- angular factors against real Co 3d - O 2p overlap integrals ----
def shell(mol, atom, name):
    return [i for i, label in enumerate(mol.ao_labels(fmt=None))
            if label[0] == atom and label[2] == name]


def molecule(atoms, spin):
    return gto.M(atom=atoms, basis='sto-3g', spin=spin, unit='Angstrom',
                 verbose=0)


distance = 1.88
wide_bite = np.deg2rad(96)
pair = molecule([['Co', (0, 0, 0)], ['O', (0, 0, distance)]], 1)
pair_S = pair.intor('int1e_ovlp')
s_pi = pair_S[shell(pair, 0, '3d')[3], shell(pair, 1, '2p')[0]]
for bite in (RIGHT, wide_bite):
    sites = donors(bite, PITCH)
    mol = molecule([['Co', (0, 0, 0)]] + [['O', tuple(distance * v)]
                   for v in sites.reshape(6, 3)], 1)
    S = mol.intor('int1e_ovlp')
    d = shell(mol, 0, '3d')
    integral = np.zeros((5, 3, 2))
    for k, (a, b, n) in enumerate(frames(PITCH)):
        for s in range(2):
            p = shell(mol, 1 + 2 * k + s, '2p')
            integral[:, k, s] = S[np.ix_(d, p)] @ n
    assert np.allclose(integral, s_pi * angular_factors(bite, PITCH)[0],
                       atol=1e-8)
    if bite == RIGHT:
        odd = (integral[:, :, 0] + integral[:, :, 1]) / np.sqrt(2) / s_pi
        even = (integral[:, :, 0] - integral[:, :, 1]) / np.sqrt(2) / s_pi
        strengths_odd = np.linalg.svd(odd)[1]**2
        strengths_even = np.linalg.svd(even)[1]**2
        a1_odd, a1_even = (odd[2]**2).sum(), (even[2]**2).sum()
assert np.allclose(strengths_odd, [1.5, 1.5, 0], atol=1e-7)
assert np.allclose(strengths_even, [2, 0.5, 0.5], atol=1e-7)
assert a1_odd < 1e-12 and abs(a1_even - 2) < 1e-7

# ---- worked model: three O-C-C-C-O chains and a d shell ----
t, e_d, h, e_sigma, zeta = 3.0, -0.5, 0.5, 0.8, 0.07
temperature, stiffness, decay = 420.0, 10.0, 3.5
chain = -t * (np.eye(5, k=1) + np.eye(5, k=-1))
chain[0, 0] = chain[4, 4] = -t
e_pi, c_pi = np.linalg.eigh(chain)
parity = [-int(np.sign(c_pi[0, m] * c_pi[4, m])) for m in range(5)]
assert parity == [-1, 1, -1, 1, -1]


def hamiltonian(bite=RIGHT, arms=np.ones((3, 2))):
    pi, sigma = angular_factors(bite, PITCH)
    H = np.zeros((20, 20))
    H[:5, :5] = e_d * np.eye(5) + e_sigma * np.einsum(
        'aks,bks->ab', sigma, sigma)
    for k in range(3):
        first = 5 + 5 * k
        H[first:first + 5, first:first + 5] = chain
        for s, column in enumerate((first, first + 4)):
            H[:5, column] = H[column, :5] = h * pi[:, k, s] * arms[k, s]
    return H


pi3 = np.zeros((20, 3))
pi4 = np.zeros((20, 3))
for k in range(3):
    pi3[5 + 5 * k:10 + 5 * k, k] = c_pi[:, 2]
    pi4[5 + 5 * k:10 + 5 * k, k] = c_pi[:, 3]
a1 = np.eye(20)[:, [2]]
x, y, z = cubic
t2g = np.array([[np.trace(q @ (np.outer(u, v) + np.outer(v, u)))
                 for q in Q] for u, v in ((x, y), (y, z), (z, x))]).T
assert np.allclose(t2g.T @ t2g, np.eye(3))
projector = t2g @ t2g.T
projector[2, 2] -= 1
e_metal = np.zeros((20, 2))
e_metal[:5] = np.linalg.eigh(projector)[1][:, -2:]


def analyse(H, spins=1):
    values, vectors = np.linalg.eigh(H)

    def weight(B):
        return (abs(np.kron(B, np.eye(spins)).T @ vectors)**2).sum(0)
    ia = np.argmax(weight(a1))
    ie = np.argsort(weight(e_metal))[-2 * spins:]
    return dict(Ea=values[ia], Ee=values[ie].mean(), da=weight(a1)[ia],
                a3=weight(pi3)[ia], a4=weight(pi4)[ia],
                e3=weight(pi3)[ie].mean(), e4=weight(pi4)[ie].mean(),
                spread=np.ptp(values[ie]))


# pi3-only model against the closed two-level formula
w = c_pi[0, 2]**2 + c_pi[4, 2]**2
V_e = h * np.sqrt(1.5 * w)
half_gap = (e_d - e_pi[2]) / 2
root = np.hypot(half_gap, V_e)
upper = (e_d + e_pi[2]) / 2 + root
lower = (e_d + e_pi[2]) / 2 - root
small_basis = np.hstack([np.eye(20)[:, :5], pi3])
small_levels = np.linalg.eigvalsh(small_basis.T @ hamiltonian() @ small_basis)
expected = np.sort([lower, lower, e_pi[2], e_d, upper, upper,
                    e_d + 3 * e_sigma, e_d + 3 * e_sigma])
assert np.allclose(small_levels, expected, atol=1e-10)

ideal = analyse(hamiltonian())
wide = analyse(hamiltonian(wide_bite))
for case in (ideal, wide):
    assert case['a3'] < 1e-18 and case['spread'] < 1e-9
    assert case['a4'] > 1e-4 and case['e3'] > 1e-3

# ---- effects outside the spin-free D3 model ----
spin = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([1, -1]) / 2]
H_spin = np.kron(hamiltonian(), np.eye(2)).astype(complex)
L_squared = np.zeros((5, 5), complex)
for i in range(3):
    G = np.cross(np.eye(3)[i], np.eye(3)).T
    L = 2j * np.einsum('aij,bji->ab', Q, G @ Q - Q @ G)
    L_squared += L @ L
    H_spin[:10, :10] += zeta * np.kron(L, spin[i])
assert np.allclose(L_squared, 6 * np.eye(5))
spin_orbit = analyse(H_spin, 2)
kT = sc.k * temperature / sc.e
stretch = np.sqrt(kT / stiffness)
arms = np.ones((3, 2))
arms[0, 0] = (1 + stretch / distance)**(-decay)
stretched = analyse(hamiltonian(arms=arms))
assert spin_orbit['a3'] > 1e-6 and stretched['a3'] > 1e-6

# ---- selection rule with a Hartree-Fock operator of superposed atoms ----
ox, oy = distance * np.cos(wide_bite / 2), distance * np.sin(wide_bite / 2)
ring = [('O', ox, oy), ('C', 2.50, 1.22), ('C', 3.18, 0.0),
        ('C', 2.50, -1.22), ('O', ox, -oy),
        ('H', 3.116, 2.12), ('H', 4.27, 0.0), ('H', 3.116, -2.12)]
atoms = [['Co', (0, 0, 0)]]
for a, b, n in frames(PITCH):
    atoms += [[s, tuple(u * a + v * b)] for s, u, v in ring]
full = molecule(atoms, 0)
S = full.intor('int1e_ovlp')
density = np.asarray(scf.hf.init_guess_by_minao(full))
J, K = scf.hf.get_jk(full, density)
F = scf.hf.get_hcore(full) + J - K / 2
d = shell(full, 0, '3d')
hartree = sc.physical_constants['Hartree energy in eV'][0]


def ligand_set(mode):
    T = np.zeros((full.nao, 3))
    for k, (a, b, n) in enumerate(frames(PITCH)):
        for i in range(5):
            T[shell(full, 1 + 8 * k + i, '2p'), k] = c_pi[i, mode] * n
    return T / np.sqrt(T[:, 0] @ S @ T[:, 0])


def couplings(T):
    overlap, fock = S[d] @ T, F[d] @ T
    centre = (np.mean(np.diag(F)[d]) + T[:, 0] @ F @ T[:, 0]) / 2
    return overlap, fock, hartree * (fock - centre * overlap)


T3, T4 = ligand_set(2), ligand_set(3)
S3, F3, V3 = couplings(T3)
S4, F4, V4 = couplings(T4)
for matrix in (S3, F3):
    assert abs(matrix[2]).max() < 1e-6
    assert abs(matrix.sum(1)).max() < 1e-6
    singular = np.linalg.svd(matrix)[1]
    assert singular[1] > 1e-3 and abs(singular[0] - singular[1]) < 1e-6
assert np.linalg.norm(S4[2]) > 1e-3 and np.linalg.norm(F4[2]) > 1e-3
neighbour = T3[:, 0] @ S @ T3[:, 1]
n0 = frames(PITCH)[0][2]
S_CC = n0 @ S[np.ix_(shell(full, 2, '2p'), shell(full, 3, '2p'))] @ n0
ligand_spread = 3 * t * abs(neighbour) / S_CC


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


def triple(v):
    return ' '.join(str(int(round(q))) for q in v)


print('characters (E, C3, C2), odd ligand set:', triple(chi_odd[[0, 1, 3]]))
print('characters (E, C3, C2), even ligand set:', triple(chi_even[[0, 1, 3]]))
print('characters (E, C3, C2), t2g:', triple(chi_t2g[[0, 1, 3]]))
print('A1 A2 E content, odd set:', triple(content[0]))
print('A1 A2 E content, even set:', triple(content[1]))
print('A1 A2 E content, t2g:', triple(content[2]))
print('A1 A2 E content, whole d shell:', triple(content_d))
show('Co-O pi overlap integral', s_pi)
print('odd set, squared couplings / h^2:', np.round(abs(strengths_odd), 4))
print('even set, squared couplings / h^2:', np.round(strengths_even, 4))
print(f'inputs: t={t}, e_d={e_d}, h={h}, e_sigma={e_sigma}, zeta={zeta} eV')
print('chain levels pi1..pi5 (eV):', np.round(e_pi, 4))
print('C2 rotation parity pi1..pi5:', parity)
show('donor weight w in pi3', w)
show('e coupling to pi3', V_e, 'eV')
show('pi3-only: a1 level', e_d, 'eV')
show('pi3-only: upper e level', upper, 'eV')
show('pi3-only: lower e level', lower, 'eV')
show('pi3-only: upward shift of metal e', upper - e_d, 'eV')
show('pi3-only: pi3 weight in metal e', (1 - half_gap / root) / 2)
for name, case in (('full model, 90 deg bite', ideal),
                   ('full model, 96 deg bite', wide)):
    print(f"{name}: a1 {case['Ea']:.4f} eV, e {case['Ee']:.4f} eV")
    print(f"  pi3 weight: a1 {case['a3']:.1e}, e {case['e3']:.4f}")
    print(f"  pi4 weight: a1 {case['a4']:.4f}, e {case['e4']:.4f}")
show('spin-orbit: z2 weight of most a1-like level', spin_orbit['da'])
show('spin-orbit: pi3 weight in that level', spin_orbit['a3'], '', 5)
show('source temperature', temperature, 'K', 0)
show('thermal energy kT', kT, 'eV')
show('Co-O distance', distance, 'angstrom', 2)
show('arm force constant', stiffness, 'eV/angstrom^2', 1)
show('power of distance in decay of h', decay, '', 1)
show('classical rms stretch of one arm', stretch, 'angstrom')
show('h on stretched arm / h', arms[0, 0])
show('stretched arm: z2 weight of most a1-like level', stretched['da'])
show('stretched arm: pi3 weight in that level', stretched['a3'], '', 5)
print(f'atomic-density Fock: largest a1-pi3 element '
      f'{hartree * abs(F3[2]).max():.1e} eV')
show('atomic-density Fock: e-pi3 effective coupling',
     np.linalg.svd(V3)[1][0], 'eV', 3)
show('atomic-density Fock: a1-pi4 effective coupling',
     np.linalg.norm(V4[2]), 'eV', 3)
show('overlap of pi3 on neighbouring ligands', neighbour, '', 5)
show('estimated A2-E spread of pi3 from that overlap', ligand_spread, 'eV')
print('OK')
```

It prints:

```
characters (E, C3, C2), odd ligand set: 3 0 -1
characters (E, C3, C2), even ligand set: 3 0 1
characters (E, C3, C2), t2g: 3 0 1
A1 A2 E content, odd set: 0 1 1
A1 A2 E content, even set: 1 0 1
A1 A2 E content, t2g: 1 0 1
A1 A2 E content, whole d shell: 1 0 2
Co-O pi overlap integral: 0.0099
odd set, squared couplings / h^2: [1.5 1.5 0. ]
even set, squared couplings / h^2: [2.  0.5 0.5]
inputs: t=3.0, e_d=-0.5, h=0.5, e_sigma=0.8, zeta=0.07 eV
chain levels pi1..pi5 (eV): [-6.     -4.8541 -1.8541  1.8541  4.8541]
C2 rotation parity pi1..pi5: [-1, 1, -1, 1, -1]
donor weight w in pi3: 0.5236
e coupling to pi3: 0.4431 eV
pi3-only: a1 level: -0.5000 eV
pi3-only: upper e level: -0.3679 eV
pi3-only: lower e level: -1.9862 eV
pi3-only: upward shift of metal e: 0.1321 eV
pi3-only: pi3 weight in metal e: 0.0816
full model, 90 deg bite: a1 -0.4766 eV, e -0.3446 eV
  pi3 weight: a1 1.8e-30, e 0.0781
  pi4 weight: a1 0.0244, e 0.0065
full model, 96 deg bite: a1 -0.4618 eV, e -0.3498 eV
  pi3 weight: a1 5.2e-30, e 0.0708
  pi4 weight: a1 0.0271, e 0.0072
spin-orbit: z2 weight of most a1-like level: 0.8926
spin-orbit: pi3 weight in that level: 0.00630
source temperature: 420 K
thermal energy kT: 0.0362 eV
Co-O distance: 1.88 angstrom
arm force constant: 10.0 eV/angstrom^2
power of distance in decay of h: 3.5
classical rms stretch of one arm: 0.0602 angstrom
h on stretched arm / h: 0.8956
stretched arm: z2 weight of most a1-like level: 0.9577
stretched arm: pi3 weight in that level: 0.00005
atomic-density Fock: largest a1-pi3 element 4.2e-15 eV
atomic-density Fock: e-pi3 effective coupling: 0.816 eV
atomic-density Fock: a1-pi4 effective coupling: 0.837 eV
overlap of pi3 on neighbouring ligands: -0.00030
estimated A2-E spread of pi3 from that overlap: 0.0125 eV
OK
```
